# Charge Pumping: How the Gate Generator Drives Current Between Grounded Terminals: test program

```python
# Result under test: in charge pumping, the gate generator's work per cycle,
#   W = loop integral of V_G dQ_G = q * loop integral of psi dn_t,
# equals the heat of the trap reactions plus q*N*V_R.
# V_G, Q_G: gate voltage and gate charge per area; psi: surface potential;
# n_t: trapped electrons per area; N: electrons pumped per area and cycle;
# V_R: reverse bias of source-drain against substrate (zero when grounded).
# Lengths are in cm, charges in C, voltages in V, trap energies in eV from midgap.
import math
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

q = const.e
T = 300.0
phi_t = const.k * T / q
eps0 = const.epsilon_0 / 100.0
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
N_A, n_i = 1e17, 1e10
t_ox = 5e-7
C_ox = eps_ox / t_ox
V_FB = -0.9
D_it = 1e11
sigma, v_th = 1e-15, 1e7
capture = sigma * v_th
width, length = 10e-4, 1e-4
area = width * length
V_low, V_high = -2.5, 1.5
edge, plateau = 100e-9, 400e-9
V_mid_gap_pulse = -0.3
V_rev = 0.5
N_c, N_v = 2.8e19, 2.65e19   # rough band densities of states of silicon

levels = 101
dE = 1.0 / levels
E = -0.5 + dE * (np.arange(levels) + 0.5)
middle = levels // 2
emit_n = capture * n_i * np.exp(E / phi_t)
emit_p = capture * n_i * np.exp(-E / phi_t)
log_emit_n, log_emit_p = np.log(emit_n), np.log(emit_p)
q_level = q * D_it * dE
minority = n_i**2 / N_A
Q_scale = math.sqrt(2 * eps_si * q * N_A * phi_t)


def silicon_charge(psi, bias):
    """Silicon charge per area and its derivative with respect to psi."""
    u = psi / phi_t
    if abs(u) < 1e-4:
        return -Q_scale * u / math.sqrt(2), -Q_scale / (phi_t * math.sqrt(2))
    r = minority / N_A * math.exp(-bias / phi_t)
    down, up = math.exp(-u), math.exp(u)
    g = down + u - 1 + r * (up - 1 - u)
    slope = 1 - down + r * (up - 1)
    root = math.copysign(math.sqrt(g), u)
    return -Q_scale * root, -Q_scale * slope / (2 * root * phi_t)


def surface_potential(V_G, filled, bias, guess):
    """Solve the gate voltage equation for a given summed trap occupation."""
    Q_it = q_level * (levels / 2 - filled)
    psi = guess
    for _ in range(300):
        Q_s, dQ_s = silicon_charge(psi, bias)
        residual = V_FB + psi - (Q_s + Q_it) / C_ox - V_G
        step = -residual / (1 - dQ_s / C_ox)
        step = max(-0.05, min(0.05, step))
        psi += step
        if abs(step) < 1e-11:
            return psi
    raise RuntimeError("surface potential did not converge")


def log_empty_to_full(f):
    g = np.clip(f, 1e-15, 1 - 1e-15)
    return np.log((1 - g) / g)


def pump(low=V_low, high=V_high, t_edge=edge, t_flat=plateau, bias=0.0):
    """Integrate trap kinetics over two periods; return data of the second."""
    steps, flat_steps = 2000, 40
    ramp = np.linspace(high, low, steps + 1)
    V = np.concatenate([ramp, np.full(flat_steps, low),
                        ramp[::-1][1:], np.full(flat_steps, high)])
    flat_dt = np.diff(np.concatenate([[0.0],
                      np.geomspace(1e-12, t_flat, flat_steps)]))
    ramp_dt = np.full(steps, t_edge / steps)
    dts = np.concatenate([ramp_dt, flat_dt, ramp_dt, flat_dt])
    f = np.full(levels, 0.5)
    psi = 0.5
    for _ in range(2):
        start = f.copy()
        from_n, from_p = np.zeros(levels), np.zeros(levels)
        potential_work = np.zeros(levels)
        heat = mid_n = mid_p = 0.0
        dense = captured = 0.0
        psi = surface_potential(V[0], f.sum(), bias, psi)
        nodes = [psi]
        log_old = log_empty_to_full(f)
        for k, dt in enumerate(dts):
            pm = surface_potential(0.5 * (V[k] + V[k + 1]), f.sum(), bias, psi)
            n_s = minority * math.exp((pm - bias) / phi_t)
            p_s = N_A * math.exp(-pm / phi_t)
            a_n, a_p = capture * n_s, capture * p_s
            rate = a_n + a_p + emit_n + emit_p
            f_inf = (a_n + emit_p) / rate
            change = -np.expm1(-rate * dt)
            f_new = f + (f_inf - f) * change
            f_time = f_inf * dt + (f - f_inf) * change / rate
            u_n = a_n * dt - (a_n + emit_n) * f_time
            u_p = (a_p + emit_p) * f_time - emit_p * dt
            log_new = log_empty_to_full(f_new)
            log_mean = 0.5 * (log_old + log_new)
            # heat = kT * net rate * log(forward rate / backward rate)
            heat += phi_t * float(
                np.dot(u_n, math.log(a_n) - log_emit_n + log_mean)
                + np.dot(u_p, math.log(a_p) - log_emit_p - log_mean))
            from_n += u_n
            from_p += u_p
            potential_work += pm * (f_new - f)
            mid_n += pm * u_n[middle]
            mid_p += pm * u_p[middle]
            gain = float(np.maximum(u_n, 0).sum())
            captured += gain
            if n_s > N_c:
                dense += gain
            f, log_old = f_new, log_new
            psi = surface_potential(V[k + 1], f.sum(), bias, pm)
            nodes.append(psi)
    Q_G = C_ox * (V - V_FB - np.array(nodes))
    work = float(np.sum(0.5 * (V[1:] + V[:-1]) * np.diff(Q_G)))
    falling = Q_G[:steps + 1]
    rising = Q_G[steps + flat_steps:2 * steps + flat_steps + 1][::-1]
    gap = falling - rising
    widest = int(np.argmax(gap))
    return SimpleNamespace(
        N=D_it * dE * from_n.sum(), N_holes=D_it * dE * from_p.sum(),
        work=work, heat=q_level * heat, psi_work=q_level * potential_work.sum(),
        level_work=potential_work, fraction=from_n,
        psi_n=mid_n / from_n[middle], psi_p=mid_p / from_p[middle],
        closure=float(np.max(np.abs(f - start))),
        gap=float(gap[widest]), gap_V=float(ramp[widest]),
        dense=dense / captured, psi_high=nodes[-1],
        frequency=1 / (2 * t_edge + 2 * t_flat))


# Silicon charge against direct quadrature of the space charge.
for psi_test, bias_test in ((0.9, 0.0), (0.4, 0.0), (-0.15, 0.0), (1.35, 0.5)):
    r_b = minority * math.exp(-bias_test / phi_t)
    density = lambda s: q * (N_A * (math.exp(-s / phi_t) - 1)
                             - r_b * (math.exp(s / phi_t) - 1))
    integral = quad(density, 0, psi_test, epsabs=0, epsrel=1e-9, limit=200)[0]
    direct = math.sqrt(-2 * eps_si * integral)
    assert abs(direct / abs(silicon_charge(psi_test, bias_test)[0]) - 1) < 1e-6

base = pump()
biased = pump(bias=V_rev)
slow_edge = pump(t_edge=10 * edge)
long_flat = pump(t_flat=4900e-9)
no_holes = pump(low=V_mid_gap_pulse)
no_electrons = pump(high=V_mid_gap_pulse)

# Energy balance: electrical loop area against heat from reaction rates.
for run, bias in ((base, 0.0), (biased, V_rev), (slow_edge, 0.0),
                  (long_flat, 0.0), (no_holes, 0.0), (no_electrons, 0.0)):
    assert run.closure < 1e-6
    assert abs(run.N - run.N_holes) < 1e-5 * base.N
    assert run.work > 0 and run.heat > 0
    assert abs(run.work - run.heat - q * run.N * bias) < 0.01 * base.work
    assert abs(run.work - run.psi_work) < 0.01 * base.work

# Both carrier types are needed for direct current; plateau time is not.
assert base.N > 0 and biased.N > 0 and base.gap > 0
assert abs(no_holes.N) < 0.01 * base.N
assert abs(no_electrons.N) < 0.01 * base.N
assert abs(long_flat.N / base.N - 1) < 0.01

# Energy window from emission times against the kinetic calculation.
phi_F = phi_t * math.log(N_A / n_i)
V_T = V_FB + 2 * phi_F + math.sqrt(4 * eps_si * q * N_A * phi_F) / C_ox


def energy_window(t_edge):
    t_emit = t_edge * (V_T - V_FB) / (V_high - V_low)
    return -2 * phi_t * math.log(capture * n_i * t_emit)


# The sharp window edges are approximate on the scale of a fraction of kT.
for run, time in ((base, edge), (slow_edge, 10 * edge)):
    assert abs(run.N / D_it / energy_window(time) - 1) < 0.08

per_electron = base.work / (q * base.N)
per_electron_biased = biased.work / (q * biased.N)
assert abs(per_electron_biased - per_electron - V_rev) < 0.05
mid_work = base.level_work[middle] / base.fraction[middle]
assert abs(mid_work - (base.psi_n - base.psi_p)) < 0.005

# Sizes of effects outside the model.
V_ox = V_high - V_FB - base.psi_high
F_ox = V_ox / t_ox * 100.0
barrier, mass_ox = 3.15, 0.42 * const.m_e
A_tun = q**3 * const.m_e / (8 * math.pi * const.h * mass_ox * barrier * q)
B_tun = 4 * math.sqrt(2 * mass_ox) * (barrier * q)**1.5 / (3 * q * const.hbar)
shape = 1 - max(0.0, 1 - V_ox / barrier)**1.5
J_tun = A_tun * F_ox**2 * math.exp(-B_tun * shape / F_ox) / 1e4
F_si = abs(silicon_charge(base.psi_n, 0.0)[0]) / eps_si * 100.0
confinement = (2.338 * (const.hbar**2 / (2 * 0.916 * const.m_e))**(1 / 3)
               * (q * F_si)**(2 / 3) / q)
mobility = 400.0
delay = length**2 / (math.pi**2 * mobility * phi_t)
V_rate = (V_high - V_low) / edge
channel_loss = (2 * C_ox * V_rate * length**2 / (12 * mobility)
                * math.log((V_high - V_T) / phi_t))
R_series = 50.0
series_loss = 2 * (C_ox * area * V_rate)**2 * R_series * edge
n_high = minority * math.exp(base.psi_high / phi_t)
unpumped = base.level_work[base.fraction < 0.5].sum() / base.level_work.sum()
current = q * base.N * base.frequency * area
current_biased = q * biased.N * biased.frequency * area

print(f"temperature {T:.0f} K; thermal voltage {phi_t*1e3:.2f} mV")
print(f"acceptors {N_A:.1e} cm^-3; intrinsic density {n_i:.1e} cm^-3")
print(f"oxide thickness {t_ox*1e7:.1f} nm; capacitance {C_ox*1e6:.4f} uF/cm2")
print(f"trap density {D_it:.1e} cm^-2 eV^-1, uniform within 0.5 eV of midgap")
print(f"cross section {sigma:.1e} cm2; thermal speed {v_th:.1e} cm/s")
print(f"capture coefficient {capture:.1e} cm3/s")
print(f"gate width {width*1e4:.1f} um; length {length*1e4:.1f} um")
print(f"pulse low {V_low:.2f} V; high {V_high:.2f} V")
print(f"each edge {edge*1e9:.0f} ns; each plateau {plateau*1e9:.0f} ns")
print(f"frequency {base.frequency/1e6:.3f} MHz")
print(f"flat-band voltage {V_FB:.3f} V; threshold {V_T:.3f} V")
print(f"bulk potential phi_F {phi_F:.4f} V; twice it {2*phi_F:.4f} V")
print(f"pumped density per cycle {base.N:.4e} cm^-2")
print(f"pumped charge per cycle {q*base.N*1e9:.3f} nC/cm2")
print(f"direct current {current*1e9:.4f} nA")
print(f"window from kinetics {base.N/D_it:.4f} eV")
print(f"window from emission formula {energy_window(edge):.4f} eV")
print(f"generator work, loop area {base.work*1e9:.4f} nJ/cm2 per cycle")
print(f"work from q loop psi dn_t {base.psi_work*1e9:.4f} nJ/cm2 per cycle")
print(f"heat from reaction rates {base.heat*1e9:.4f} nJ/cm2 per cycle")
print(f"work per pumped electron {per_electron:.4f} eV")
print(f"mean generator power {base.work*area*base.frequency*1e9:.4f} nW")
print(f"largest loop width {base.gap*1e9:.3f} nC/cm2 at {base.gap_V:.3f} V")
print(f"midgap level: psi at electron capture {base.psi_n:.4f} V")
print(f"midgap level: psi at hole capture {base.psi_p:.4f} V")
print(f"midgap level: work per electron {mid_work:.4f} eV")
print(f"work share of levels pumped below half {100*unpumped:.2f} %")
print(f"reverse bias {V_rev:.2f} V: current {current_biased*1e9:.4f} nA")
print(f"reverse bias: pumped density {biased.N:.4e} cm^-2")
print(f"reverse bias: generator work {biased.work*1e9:.4f} nJ/cm2")
print(f"reverse bias: heat {biased.heat*1e9:.4f} nJ/cm2")
print(f"reverse bias: to supply {q*biased.N*V_rev*1e9:.4f} nJ/cm2")
print(f"reverse bias: work per electron {per_electron_biased:.4f} eV")
print(f"reverse bias: power to supply {current_biased*V_rev*1e9:.4f} nW")
print(f"edges {10*edge*1e9:.0f} ns: kinetic window {slow_edge.N/D_it:.4f} eV")
print(f"same edges: formula window {energy_window(10*edge):.4f} eV")
print(f"at {long_flat.frequency/1e3:.1f} kHz: N ratio {long_flat.N/base.N:.5f}")
print(f"incomplete pulses: inner level {V_mid_gap_pulse:.2f} V")
print(f"no accumulation: N ratio {no_holes.N/base.N:.2e}")
print(f"no accumulation: work ratio {no_holes.work/base.work:.4f}")
print(f"no inversion: N ratio {no_electrons.N/base.N:.2e}")
print(f"no inversion: work ratio {no_electrons.work/base.work:.4f}")
print(f"oxide field at high level {F_ox/1e8:.3f} MV/cm")
print(f"tunnel estimate {J_tun:.1e}; pumping {current/area:.1e} A/cm2")
print(f"surface electrons at high level {n_high:.2e} cm^-3 (Boltzmann)")
print(f"captures above {N_c:.1e} cm^-3: {100*base.dense:.3f} % of total")
print(f"confinement energy at electron capture {confinement*1e3:.1f} meV")
print(f"channel delay {delay*1e12:.1f} ps at mobility {mobility:.0f} cm2/Vs")
print(f"channel resistive loss {100*channel_loss/base.work:.2f} % of work")
print(f"gate charging loss in {R_series:.0f} ohm series resistor: at most "
      f"{100*series_loss/(base.work*area):.2f} % of work")
print("success")
```

It prints:

```
temperature 300 K; thermal voltage 25.85 mV
acceptors 1.0e+17 cm^-3; intrinsic density 1.0e+10 cm^-3
oxide thickness 5.0 nm; capacitance 0.6906 uF/cm2
trap density 1.0e+11 cm^-2 eV^-1, uniform within 0.5 eV of midgap
cross section 1.0e-15 cm2; thermal speed 1.0e+07 cm/s
capture coefficient 1.0e-08 cm3/s
gate width 10.0 um; length 1.0 um
pulse low -2.50 V; high 1.50 V
each edge 100 ns; each plateau 400 ns
frequency 1.000 MHz
flat-band voltage -0.900 V; threshold 0.174 V
bulk potential phi_F 0.4167 V; twice it 0.8334 V
pumped density per cycle 6.3530e+10 cm^-2
pumped charge per cycle 10.179 nC/cm2
direct current 1.0179 nA
window from kinetics 0.6353 eV
window from emission formula 0.6632 eV
generator work, loop area 8.7988 nJ/cm2 per cycle
work from q loop psi dn_t 8.8005 nJ/cm2 per cycle
heat from reaction rates 8.8004 nJ/cm2 per cycle
work per pumped electron 0.8644 eV
mean generator power 0.8799 nW
largest loop width 9.450 nC/cm2 at 0.028 V
midgap level: psi at electron capture 0.8218 V
midgap level: psi at hole capture 0.0202 V
midgap level: work per electron 0.8016 eV
work share of levels pumped below half 8.32 %
reverse bias 0.50 V: current 0.9817 nA
reverse bias: pumped density 6.1274e+10 cm^-2
reverse bias: generator work 13.8329 nJ/cm2
reverse bias: heat 8.9260 nJ/cm2
reverse bias: to supply 4.9086 nJ/cm2
reverse bias: work per electron 1.4091 eV
reverse bias: power to supply 0.4909 nW
edges 1000 ns: kinetic window 0.5254 eV
same edges: formula window 0.5442 eV
at 100.0 kHz: N ratio 1.00000
incomplete pulses: inner level -0.30 V
no accumulation: N ratio 2.30e-05
no accumulation: work ratio 0.0684
no inversion: N ratio 7.45e-05
no inversion: work ratio 0.0713
oxide field at high level 2.775 MV/cm
tunnel estimate 2.7e-16; pumping 1.0e-02 A/cm2
surface electrons at high level 1.01e+20 cm^-3 (Boltzmann)
captures above 2.8e+19 cm^-3: 0.194 % of total
confinement energy at electron capture 51.1 meV
channel delay 98.0 ps at mobility 400 cm2/Vs
channel resistive loss 5.15 % of work
gate charging loss in 50 ohm series resistor: at most 8.67 % of work
success
```
